Dear Ruth,

The oscillations of a Bragg intensity above an absorption edge are EXAFS oscillations, weighted site by site with the crystallographic phase factors and shifted in phase. I derive this for the (111) reflection of a thin copper film in two separate ways, list what each way assumes, and then work out what the film lets you select.

\section*{Conventions and result}

The fields vary as $e^{+i\omega t}$, $\mathbf Q=\mathbf k_{\rm out}-\mathbf k_{\rm in}$, and absorption means $f''>0$. The polarisation vector $\hat\epsilon$ is perpendicular to the scattering plane for both beams. Site $j$ scatters with
\begin{equation}
f_j=\bar f_j+\Delta_j(\chi'_j+i\chi''_j),\qquad \bar f_j=f_{0j}+f'_j+if''_j .
\label{site}
\end{equation}
Here $\bar f_j$ is the smooth amplitude of the embedded atom without neighbour scattering. The real number $\Delta_j>0$ is the part of $f''_j$ due to the edge being scanned; other shells contribute to $f''_j$ but not to $\Delta_j$. A site without that edge has $\Delta_j=0$.

The kinematic structure amplitude is
\begin{equation}
F=\sum_j w_jf_j=F_0+\delta F,\qquad w_j=e^{i\mathbf Q\cdot\mathbf r_j-M_j},
\label{F}
\end{equation}
with $F_0=\sum_jw_j\bar f_j=|F_0|e^{i\phi_0}$ and $M_j=\frac12Q^2U_j$, where $U_j$ is the mean square displacement along $\mathbf Q$. Sites with the same fine structure $\chi'+i\chi''$ and the same $\Delta$ form a class $A$. Its total weight is
\begin{equation}
W_A=\sum_{j\in A}w_j=|W_A|e^{i\phi_A}.
\label{W}
\end{equation}
Let the EXAFS of that class be $\chi''_A=a_A\sin\psi_A$, with $a_A>0$. The result to be proved is, to first order in the fine structure,
\begin{equation}
\frac{I-I_0}{I_0}=\sum_A\frac{2\Delta_A|W_A|}{|F_0|}\,a_A
\sin\!\left(\psi_A+\phi_0-\phi_A-\frac{\pi}{2}\right),
\label{result}
\end{equation}
where $I_0\propto|F_0|^2$ is the smooth intensity at the same photon energy $E$ and the same $\mathbf Q$.

\section*{First derivation: dispersion integral and complex expansion}

This route starts from the absorption fine structure and finds its dispersive partner by causality. With the sign convention above, the Kramers--Kronig relation for the fine structure $\delta f''=\Delta\chi''$ of one site reads
\begin{equation}
\delta f'(E)=\frac1\pi\,{\rm P}\!\!\int_0^\infty\!\delta f''(E')
\left[\frac1{E-E'}-\frac1{E+E'}\right]dE'.
\label{KK}
\end{equation}
I drop the second, non-resonant term and extend the first integral to $-\infty$. Both steps are premises of this route.

Next, let the oscillation be built from positive delays,
\begin{equation}
\Delta\,a\,e^{-i\psi}=\int_0^\infty c(\tau)e^{-i\tau E}\,d\tau ,
\label{delay}
\end{equation}
where $\tau$ has the dimension of an inverse energy and $\hbar\tau$ is a time. Write $c=|c|e^{i\gamma}$. Since $\delta f''=-{\rm Im}(\Delta ae^{-i\psi})$, one component contributes $|c|\sin\theta$ to $\delta f''$, with $\theta=\tau E-\gamma$. Substituting $E'=E-u$ in the resonant integral gives
\begin{equation}
\frac{|c|}\pi\,{\rm P}\!\!\int_{-\infty}^{\infty}
\frac{\sin\theta\cos\tau u-\cos\theta\sin\tau u}{u}\,du=-|c|\cos\theta .
\label{hilbert}
\end{equation}
The first term is odd in $u$ and vanishes. The second uses $\int_{-\infty}^{\infty}\sin(\tau u)/u\,du=\pi$, which holds for $\tau>0$. Adding the components and dividing by $\Delta$ gives
\begin{equation}
\chi'=-a\cos\psi,\qquad \chi'+i\chi''=-a\,e^{-i\psi}.
\label{partner}
\end{equation}
A negative delay would have reversed the sign of its cosine.

For the intensity, expand the squared modulus:
\begin{equation}
\frac{|F_0+\delta F|^2}{|F_0|^2}=1+2\,{\rm Re}\frac{\delta F}{F_0}
+\left|\frac{\delta F}{F_0}\right|^2 .
\label{square}
\end{equation}
First order means that the last term is dropped. Collecting sites into classes gives
\begin{equation}
\frac{I-I_0}{I_0}=2\,{\rm Re}\sum_A
\frac{W_A\Delta_A(\chi'_A+i\chi''_A)}{F_0}.
\label{linear}
\end{equation}
Insert Eq.~(\ref{partner}) and the phases of $W_A$ and $F_0$. Each class then contributes
\begin{equation}
-\frac{2\Delta_A|W_A|a_A}{|F_0|}\,{\rm Re}\,e^{-i(\psi_A+\phi_0-\phi_A)}
=-\frac{2\Delta_A|W_A|a_A}{|F_0|}\cos(\psi_A+\phi_0-\phi_A).
\end{equation}
Because $-\cos x=\sin(x-\pi/2)$, this is Eq.~(\ref{result}).

\section*{Second derivation: returning photoelectron and two quadratures}

This route uses no energy integral. It obtains $\chi'$ and $\chi''$ together from the photoelectron wave that returns to its atom. Quantum amplitudes are usually written with $e^{-i\omega t}$, which replaces $f'+if''$ by its complex conjugate. The resonant part of the elastic amplitude for a $1s$ core state $|c\rangle$ is then
\begin{equation}
f'-if''=C\,\langle c|D\,G\,D|c\rangle,\qquad
G=(\varepsilon-H+i0)^{-1},
\label{KH}
\end{equation}
with $C>0$, the dipole operator $D=\hat\epsilon\cdot\mathbf r$, and the photoelectron energy $\varepsilon=\hbar^2k^2/2m$.

The dipole source is $D|c\rangle=s(r)Y_{10}$, with the polar axis along $\hat\epsilon$. For the central atom alone, the $l=1$ radial Green function is
\begin{equation}
g(r,r')=-\frac{2mk}{\hbar^2}\,R_1(r_<)N_1(r_>).
\label{green}
\end{equation}
The regular solution $R_1$ is real and tends to $\sin(kr-\pi/2+\delta_1)/(kr)$. The outgoing solution $N_1$ tends to $e^{i(kr-\pi/2+\delta_1)}/(kr)$, and ${\rm Im}\,N_1=R_1$. The prefactor follows from the Wronskian $R_1N_1'-R_1'N_1=-1/(kr^2)$, where the prime means $d/dr$. With $m_1=\int sR_1r^2dr$, the imaginary part of Eq.~(\ref{KH}) yields
\begin{equation}
\Delta=C\,\frac{2mk}{\hbar^2}\,m_1^2 .
\label{edge}
\end{equation}
The real part of the same atomic term belongs to the smooth $f'$.

Now place a neighbour at $\mathbf R$, outside the source. The wave arriving there is
\begin{equation}
v=-\frac{2mk}{\hbar^2}\,m_1\,Y_{10}(\hat{\mathbf R})\,
\frac{e^{i(kR-\pi/2+\delta_1)}}{kR}.
\label{arrive}
\end{equation}
The neighbour reflects it with backscattering amplitude $Be^{i\eta}$, $B>0$, which corresponds to the $T$-matrix element $-(2\pi\hbar^2/m)Be^{i\eta}$. The Green function is symmetric in its two arguments, so the way back supplies a second factor $v$. The path therefore adds
\begin{equation}
-C\,\frac{2\pi\hbar^2}{m}\,Be^{i\eta}v^2
=\Delta\,\frac{3\cos^2\!\vartheta\,B}{kR^2}\,e^{i(2kR+2\delta_1+\eta)}
\label{path}
\end{equation}
to $f'-if''$. Here $\vartheta$ is the angle between $\hat\epsilon$ and $\mathbf R$, and $Y_{10}^2=3\cos^2\!\vartheta/4\pi$ was used. The two phases $-\pi/2$ multiply to $-1$, which cancels the sign of the $T$-matrix element.

For several neighbours the terms add. For the twelve nearest neighbours of an fcc site, $\sum3\cos^2\!\vartheta=12$ for every direction of $\hat\epsilon$. Name the total complex sum $-a\,e^{i\psi}$:
\begin{equation}
\chi'-i\chi''=\sum_n\frac{3\cos^2\!\vartheta_nB_n}{kR_n^2}\,
e^{i(2kR_n+2\delta_1+\eta_n)}\equiv-a\,e^{i\psi}.
\label{sum}
\end{equation}
Its two parts are $\chi''=a\sin\psi$ and $\chi'=-a\cos\psi$. For a single neighbour, $\psi=2kR+2\delta_1+\eta+\pi$.

For the intensity, treat the real and imaginary parts of $F$ as two real quadratures, $F=X+iY$, so that $I\propto X^2+Y^2$. The fine structure of class $A$ changes them by
\begin{eqnarray}
\delta X&=&\Delta_A|W_A|\,(\chi'_A\cos\phi_A-\chi''_A\sin\phi_A),\\
\delta Y&=&\Delta_A|W_A|\,(\chi''_A\cos\phi_A+\chi'_A\sin\phi_A).
\end{eqnarray}
The first-order change of $I$ is proportional to $2X\delta X+2Y\delta Y$, evaluated at $X=|F_0|\cos\phi_0$ and $Y=|F_0|\sin\phi_0$. Dividing by $|F_0|^2$ gives
\begin{equation}
\frac{\delta I_A}{I_0}=\frac{2\Delta_A|W_A|}{|F_0|}
\left[\chi'_A\cos(\phi_0-\phi_A)+\chi''_A\sin(\phi_0-\phi_A)\right].
\label{quad}
\end{equation}
With $\chi'_A=-a_A\cos\psi_A$ and $\chi''_A=a_A\sin\psi_A$, the bracket becomes $-a_A\cos(\psi_A+\phi_0-\phi_A)$. The sum over classes is Eq.~(\ref{result}) again.

Equation~(\ref{quad}) also tells you which part of the fine structure you record. If $F_0$ is in phase with $W_A$, the reflection shows $\chi'_A$. If $F_0$ leads by a quarter turn, it shows $\chi''_A$, with the phase of the absorption EXAFS.

\section*{What each route assumes}

Both routes assume single (kinematic) scattering of the X-rays, with no correction for absorption or refraction. They hold $\mathbf Q$ fixed while $E$ is scanned, average the displacement factor $e^{-M_j}$ separately from the fine structure, and keep terms linear in $\delta F/F_0$. Hence $F_0$ must not vanish.

The first route further assumes the Kramers--Kronig relation, its resonant term alone, and the positive delays of Eq.~(\ref{delay}). It makes no use of how the EXAFS arises, so $a$ and $\psi$ may be taken from an absorption spectrum of that class of sites measured with the same polarisation $\hat\epsilon$.

The second route assumes one active electron, a dipole transition from a $1s$ state, real potentials for the central atom, and a vanishing core-level width. It also assumes single backscattering of the photoelectron and the large-distance form of the wave at each neighbour. In return it gives $a$ and $\psi$ in terms of distances and scattering phases, and needs the spectrum at no other energy.

\section*{What the copper film selects}

Consider specular reflection from a model film with 20 interior (111) planes at heights $nd$, $n=0,1,\ldots,N-1$, and one interface plane at $-(1+\sigma)d$. I assume this number of planes, the spacing $d=$ 0.2 nm and the displacement $\sigma=$ 0.1. All planes hold equally many copper atoms, and nothing else scatters coherently. I also assume that all $N$ interior planes, including the two end planes $n=0$ and $n=N-1$, have the same fine structure, so that they form one class. Per plane, up to that common number of atoms, the weights are
\begin{equation}
W_{\rm int}=e^{-M}\sum_{n=0}^{N-1}e^{inQd},\qquad
W_{\rm if}=e^{-M_{\rm if}-i(1+\sigma)Qd}.
\label{film}
\end{equation}

For the interior displacement I use the Debye model,
\begin{equation}
U=\frac{3\hbar^2}{2m_{\rm Cu}k_B\Theta}\int_0^1x\coth\frac{x\Theta}{2T}\,dx .
\label{debye}
\end{equation}
The compiled Debye temperature is $\Theta=$ 343 K (listed by Wikipedia, temperature not stated). With a mass of 63.546 amu and $T=$ 300 K, $U=$ 0.00605 \AA$^2$, and $M=$ 0.0299 at the Bragg position $Qd=2\pi$. For the interface plane I assume twice this mean square displacement, so $M_{\rm if}=2M$.

The remaining inputs are assumed model amplitudes at one energy above the edge, equal for all atoms and for both values of $Q$ used below: $f_0=$ 22, $f'=$ −3, $f''=$ 4 and $\Delta=$ 3.5. Then $F_0=\bar f\,(W_{\rm int}+W_{\rm if})$.

At the Bragg position every interior plane has phase factor 1. At
\begin{equation}
Qd=2\pi\left(1+\frac1N\right)
\label{fringe}
\end{equation}
the interior phase factors are the $N$th roots of unity and add to zero, so $W_{\rm int}=0$ and $F_0=\bar f\,W_{\rm if}$. The table lists the factor $2\Delta|W_A|/|F_0|$ that multiplies $a_A$, and the phase shift $\phi_0-\phi_A-\pi/2$.

\begin{center}
\begin{tabular}{llcc}
Position & Class & Factor & Shift (degrees)\\
\hline
Bragg & interior & 0.347 & -79.7\\
Bragg & interface & 0.0168 & -43.7\\
Fringe zero & interior & 0 & --\\
Fringe zero & interface & 0.361 & -78.1
\end{tabular}
\end{center}

At the Bragg position the interior factor is 20.6 times the interface factor, so the model reflection reports mainly on interior sites. At the fringe zero the fine structure shared by all interior planes drops out, and the relative oscillation of the model is that of the interface plane alone. Its weight cancels from the ratio, which leaves
\begin{equation}
\frac{I-I_0}{I_0}=\frac{2\Delta}{|\bar f|}\,a_{\rm if}
\sin\!\left(\psi_{\rm if}+\arg\bar f-\frac\pi2\right).
\label{selected}
\end{equation}
The crystallographic phase factor and the thermal factor $e^{-M_{\rm if}}$ of the interface plane thus cancel from this relative signal. The displacement $\sigma$ still acts through $a_{\rm if}$ and $\psi_{\rm if}$, because it changes the neighbour distances $R_n$ in Eq.~(\ref{sum}). In the bracket of Eq.~(\ref{quad}), $\chi'_{\rm if}$ then has the coefficient 0.979 and $\chi''_{\rm if}$ the coefficient 0.206: the model signal is mostly the dispersive partner, and its phase is shifted by -78.1 degrees from that of the absorption EXAFS $\chi''_{\rm if}$.

The price is intensity. The smooth value of $|F_0|^2$ at the fringe zero is 0.215 \% of its value at the Bragg position. For your scan this means keeping $Qd$ at the value in Eq.~(\ref{fringe}) as the energy changes, so that the interior planes stay cancelled.

Yours,

Martin